# Condition Number of a Stokes Polarimeter and the Regular Tetrahedron: a program that tests the result

```python
"""
Result under test: a Stokes polarimeter with rows (1/2)(1, s_k), |s_k| = 1,
has 2-norm condition number kappa >= sqrt(3); four analysers reach it only
as a regular tetrahedron on the Poincare sphere.
Symbols: W = matrix of rows, G = W^T W, N = number of readings,
D = diattenuation, theta = fast-axis azimuth, delta = retardance
(zero-order retarder, dispersion neglected: delta goes as 1/wavelength),
sigma = noise of one reading relative to S0,
Psi, Delta = ellipsometric angles, r_p/r_s = tan(Psi) exp(i Delta).
Time factor exp(-i omega t); with exp(+i omega t), usual in ellipsometry,
Delta has the opposite sign.
Stokes: S1=|Ex|^2-|Ey|^2, S2=2Re(Ex* Ey), S3=2Im(Ex* Ey).
"""
import numpy as np
from scipy.constants import h, c, e
from scipy.optimize import differential_evolution

rng = np.random.default_rng(7)
ROOT3 = np.sqrt(3.0)


def rows_from_vectors(s, D=1.0):
    s = np.asarray(s, dtype=float)
    return 0.5 * np.concatenate([np.ones(s.shape[:-1] + (1,)), D * s], axis=-1)


def kappa(W):
    sv = np.linalg.svd(W, compute_uv=False)
    return sv[..., 0] / np.maximum(sv[..., -1], 1e-12)


def random_units(n):
    v = rng.normal(size=(n, 3))
    return v / np.linalg.norm(v, axis=1)[:, None]


def stokes(E):
    cross = np.conj(E[0]) * E[1]
    p, q = abs(E[0])**2, abs(E[1])**2
    return np.array([p + q, p - q, 2 * cross.real, 2 * cross.imag])


def retarder(theta, delta, slow_transmittance=1.0):
    R = np.array([[np.cos(theta), np.sin(theta)],
                  [-np.sin(theta), np.cos(theta)]])
    slow = np.sqrt(slow_transmittance) * np.exp(1j * delta)
    return R.T @ np.diag([1.0, slow]) @ R


def instrument(thetas, delta, slow_transmittance=1.0, leak=0.0):
    """Rows from Jones matrices: retarder, then a polariser along x."""
    rows = []
    for theta in thetas:
        J = retarder(theta, delta, slow_transmittance)
        rows.append(0.5 * (stokes(J[0].conj()) + leak * stokes(J[1].conj())))
    return np.array(rows)


def retarder_vectors(theta, delta):
    """Derived closed form of the analyser vector."""
    s2, c2 = np.sin(2 * theta), np.cos(2 * theta)
    return np.stack([1 - s2**2 * (1 - np.cos(delta)),
                     s2 * c2 * (1 - np.cos(delta)),
                     s2 * np.sin(delta)], axis=-1)


def search(func, bounds):
    """Global search, best of two independent starts."""
    runs = [differential_evolution(func, bounds, seed=k, popsize=16,
                                   maxiter=400, tol=1e-9, polish=False,
                                   vectorized=True, updating='deferred')
            for k in (1, 2)]
    return min(runs, key=lambda r: r.fun)


def sphere_vectors(x):
    """Free points on the sphere with the overall rotation removed."""
    n = (x.shape[0] + 3) // 2
    t = np.concatenate([np.zeros((1, x.shape[1])), x[:n - 1]]).T
    p = np.concatenate([np.zeros((2, x.shape[1])), x[n - 1:]]).T
    return np.stack([np.sin(t) * np.cos(p), np.sin(t) * np.sin(p),
                     np.cos(t)], axis=-1)


def sphere_kappa(x):
    return kappa(rows_from_vectors(sphere_vectors(x)))


# --- Bounds on random designs, with unequal weights and imperfect analysers
lowest_random = np.inf
for trial in range(4000):
    n = int(rng.integers(4, 11))
    s = random_units(n)
    W = rows_from_vectors(s)
    lam = np.linalg.eigvalsh(W.T @ W)
    assert lam[-1] >= n / 4 - 1e-12 and lam[0] <= n / 12 + 1e-12
    lowest_random = min(lowest_random, kappa(W))
    weights = rng.uniform(0.2, 1.0, n)
    assert kappa(weights[:, None] * W) >= ROOT3 - 1e-12
    D = rng.uniform(0.3, 1.0)
    assert kappa(rows_from_vectors(s, D)) >= ROOT3 / D - 1e-12
    if lam[0] > 1e-6:
        assert np.sum(1 / lam) >= 40 / n - 1e-9
assert lowest_random >= ROOT3

# --- Unprejudiced search with four and with five analysers
four = search(sphere_kappa, [(-np.pi, np.pi)] * 5)
found = sphere_vectors(four.x[:, None])[0]
found_dots = (found @ found.T)[np.triu_indices(4, 1)]
assert abs(four.fun - ROOT3) < 1e-3      # limited by stochastic search
assert np.max(abs(found_dots + 1 / 3)) < 5e-3
five = search(sphere_kappa, [(-np.pi, np.pi)] * 7)
assert five.fun > ROOT3 + 1e-3

# --- Named designs
tetra = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / ROOT3
octa = np.vstack([np.eye(3), -np.eye(3)])
common = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0], [0, 0, 1.0]])
ring = 2 * np.pi * np.arange(3) / 3
bipyramid = np.vstack([np.c_[np.cos(ring), np.sin(ring), np.zeros(3)],
                       [[0, 0, 1], [0, 0, -1]]])
for s in (tetra, octa):
    assert abs(kappa(rows_from_vectors(s)) - ROOT3) < 1e-12

# --- Jones route against the closed form and against direct intensities
for trial in range(100):
    theta, delta = rng.uniform(-np.pi, np.pi, 2)
    E = rng.normal(size=2) + 1j * rng.normal(size=2)
    J = retarder(theta, delta, 0.8)
    out = J @ E
    direct = abs(out[0])**2 + 0.1 * abs(out[1])**2
    assert abs(instrument([theta], delta, 0.8, 0.1)[0] @ stokes(E)
               - direct) < 1e-11
    assert np.allclose(instrument([theta], delta)[0],
                       rows_from_vectors(retarder_vectors(theta, delta)))

# --- Optimal retarder: closed form, then a search that does not know it
delta0 = np.arccos(-2 / 3)
u1, u2 = 0.6 * (1 - 1 / ROOT3), 0.6 * (1 + 1 / ROOT3)
theta1 = 0.5 * np.arcsin(np.sqrt(u1))
theta2 = 0.5 * (np.pi - np.arcsin(np.sqrt(u2)))
angles = np.array([-theta2, -theta1, theta1, theta2])
W0 = instrument(angles, delta0)
dots = (4 * W0[:, 1:] @ W0[:, 1:].T)[np.triu_indices(4, 1)]
assert np.allclose(dots, -1 / 3, atol=1e-12)
assert abs(kappa(W0) - ROOT3) < 1e-12


def joint_kappa(x):
    return kappa(rows_from_vectors(retarder_vectors(x[1:].T, x[0][:, None])))


def quarter_kappa(x):
    return kappa(rows_from_vectors(retarder_vectors(x.T, np.pi / 2)))


half = np.pi / 2
joint = search(joint_kappa, [(0.1, np.pi - 0.01)] + [(-half, half)] * 4)
assert abs(joint.fun - ROOT3) < 2e-3     # limited by stochastic search
assert abs(np.cos(joint.x[0]) + 2 / 3) < 1e-2
quarter = search(quarter_kappa, [(-half, half)] * 4)
assert quarter.fun > ROOT3 + 1e-2

# --- Worst relative error gain against degree of polarisation
gains = []
for p in (0.0, 0.5, 1.0):
    S = np.r_[1.0, p * random_units(1)[0]]
    gain = (np.linalg.norm(np.linalg.inv(W0), 2)
            * np.linalg.norm(W0 @ S) / np.linalg.norm(S))
    assert abs(gain - np.sqrt((3 + p**2) / (1 + p**2))) < 1e-12
    gains.append(gain)

# --- Worked example: rough typical visible-laser ellipsometer
wavelength_nm, sigma = 633.0, 1e-3
psi, Delta = np.radians([30.0, 100.0])
S_in = stokes(np.array([np.sin(psi) * np.exp(1j * Delta), np.cos(psi)]))
assert np.allclose(S_in, [1, -np.cos(2 * psi), np.sin(2 * psi) * np.cos(Delta),
                          -np.sin(2 * psi) * np.sin(Delta)])
readings = W0 @ S_in


def ellipsometric(S):
    length = np.linalg.norm(S[1:], axis=0)
    return (0.5 * np.arccos(-S[1] / length), np.arctan2(-S[3], S[2]),
            length / S[0])


samples = 200000
noisy = readings[:, None] + sigma * rng.normal(size=(4, samples))
recovered = np.linalg.solve(W0, noisy)
cov = np.cov(recovered) / sigma**2
assert np.allclose(cov, np.diag([1, 3, 3, 3]), atol=0.05)  # sampling error
psi_mc, Delta_mc, _ = ellipsometric(recovered)
psi_std, Delta_std = ROOT3 * sigma / 2, ROOT3 * sigma / np.sin(2 * psi)
assert abs(psi_mc.std() / psi_std - 1) < 0.015
assert abs(Delta_mc.std() / Delta_std - 1) < 0.015


def bias(W_true, gain=1.0):
    """Error when readings of the true instrument are inverted with W0."""
    P, Q, dop = ellipsometric(np.linalg.solve(W0, gain * (W_true @ S_in)))
    return np.degrees(P - psi), np.degrees(Q - Delta), dop - 1


leak, heating_K, coefficient = 1e-4, 10.0, -1e-4
offset_nm, azimuth_deg, loss, drift = 1.0, 0.05, 2e-3, 1e-3
W_leak = instrument(angles, delta0, leak=leak)
D_leak = (1 - leak) / (1 + leak)
assert abs(kappa(W_leak) - ROOT3 / D_leak) < 1e-10
effects = {
    "leakage": bias(W_leak),
    "heating": bias(instrument(angles, delta0 * (1 + coefficient * heating_K))),
    "wavelength": bias(instrument(
        angles, delta0 * wavelength_nm / (wavelength_nm + offset_nm))),
    "azimuth": bias(instrument(angles + np.radians(azimuth_deg), delta0)),
    "slow-axis loss": bias(instrument(angles, delta0, 1 - loss)),
    "source drift": bias(W0, 1 + drift * np.arange(4) / 3),
}
assert max(abs(effects["leakage"][0]), abs(effects["leakage"][1])) < 1e-9

photon_J = h * c / (wavelength_nm * 1e-9)
power_W, time_s = 1e-6, 1e-3
photons = power_W * time_s / photon_J
shot = np.sqrt(readings.max() / photons)

# --- Output
print(f"sqrt(3) = {ROOT3:.6f}")
print(f"lowest kappa, 4000 random designs = {lowest_random:.4f}")
print(f"search, 4 analysers: kappa = {four.fun:.5f}")
print(f"  dot products {found_dots.min():.4f} to {found_dots.max():.4f}")
print(f"search, 5 analysers: best kappa found = {five.fun:.4f}")
print("design: N, kappa, rms Stokes error / sigma")
for name, s in (("tetrahedron", tetra), ("common four", common),
                ("bipyramid", bipyramid), ("octahedron", octa)):
    W = rows_from_vectors(s)
    rms = np.sqrt(np.trace(np.linalg.inv(W.T @ W)))
    print(f"  {name}: {len(s)}, {kappa(W):.4f}, {rms:.4f}")
print(f"optimal retardance = {np.degrees(delta0):.3f} deg")
print(f"azimuths = +-{np.degrees(theta1):.3f}, +-{np.degrees(theta2):.3f} deg")
print(f"search over retardance: kappa = {joint.fun:.5f}")
print(f"  cos(retardance) found = {np.cos(joint.x[0]):.4f}")
print(f"quarter-wave, 4 azimuths: best kappa found = {quarter.fun:.4f}")
print("error gain at polarisation 0, 0.5, 1 = "
      + ", ".join(f"{g:.4f}" for g in gains))
print(f"wavelength = {wavelength_nm:.0f} nm")
print(f"photon energy = {photon_J / e:.3f} eV")
print(f"Psi = {np.degrees(psi):.1f} deg, Delta = {np.degrees(Delta):.1f} deg")
print(f"reading noise sigma = {sigma:.4f} of S0")
print("Stokes input / S0 = " + ", ".join(f"{v:.4f}" for v in S_in))
print("azimuth order (deg) = "
      + ", ".join(f"{v:.2f}" for v in np.degrees(angles)))
print("readings / S0 = " + ", ".join(f"{v:.4f}" for v in readings))
print("simulated variances / sigma^2 = "
      + ", ".join(f"{v:.3f}" for v in np.diag(cov)))
print(f"Psi noise: formula {np.degrees(psi_std):.4f} deg, "
      f"simulated {np.degrees(psi_mc.std()):.4f} deg")
print(f"Delta noise: formula {np.degrees(Delta_std):.4f} deg, "
      f"simulated {np.degrees(Delta_mc.std()):.4f} deg")
print("neglected effects, rough typical sizes:")
print(f"  polariser leakage = {leak:.0e} (intensity ratio)")
print(f"  heating = {heating_K:.0f} K at {coefficient:.0e} per K")
print(f"  wavelength offset = {offset_nm:.1f} nm")
print(f"  azimuth offset = {azimuth_deg:.2f} deg")
print(f"  slow-axis intensity loss = {loss:.3f}")
print(f"  source drift over four readings = {drift:.3f}")
print("bias: Psi (deg), Delta (deg), degree of polarisation")
for name, (a, b, d) in effects.items():
    print(f"  {name}: {a + 0.0:.4f}, {b + 0.0:.4f}, {d:.5f}")
print(f"kappa with leakage = {kappa(W_leak):.6f}")
print(f"light = {power_W * 1e6:.0f} uW for {time_s * 1e3:.0f} ms, "
      f"{photons:.2e} photons")
print(f"largest shot noise of a reading = {shot:.1e} of S0")
print("same retarder at other wavelengths, no dispersion: retardance, kappa")
for nm in (500.0, 633.0, 800.0):
    d = delta0 * wavelength_nm / nm
    print(f"  {nm:.0f} nm: {np.degrees(d):.1f} deg, "
          f"{kappa(instrument(angles, d)):.3f}")
print("OK")
```

Output:

```
sqrt(3) = 1.732051
lowest kappa, 4000 random designs = 1.8798
search, 4 analysers: kappa = 1.73205
  dot products -0.3333 to -0.3333
search, 5 analysers: best kappa found = 1.7937
design: N, kappa, rms Stokes error / sigma
  tetrahedron: 4, 1.7321, 3.1623
  common four: 4, 3.2255, 4.0000
  bipyramid: 5, 1.8257, 2.8519
  octahedron: 6, 1.7321, 2.5820
optimal retardance = 131.810 deg
azimuths = +-15.118, +-51.693 deg
search over retardance: kappa = 1.73205
  cos(retardance) found = -0.6667
quarter-wave, 4 azimuths: best kappa found = 3.2739
error gain at polarisation 0, 0.5, 1 = 1.7321, 1.6125, 1.4142
wavelength = 633 nm
photon energy = 1.959 eV
Psi = 30.0 deg, Delta = 100.0 deg
reading noise sigma = 0.0010 of S0
Stokes input / S0 = 1.0000, -0.5000, -0.1504, -0.8529
azimuth order (deg) = -51.69, -15.12, 15.12, 51.69
readings / S0 = 0.9253, 0.5702, 0.1411, 0.3633
simulated variances / sigma^2 = 1.002, 2.996, 3.005, 2.998
Psi noise: formula 0.0496 deg, simulated 0.0496 deg
Delta noise: formula 0.1146 deg, simulated 0.1147 deg
neglected effects, rough typical sizes:
  polariser leakage = 1e-04 (intensity ratio)
  heating = 10 K at -1e-04 per K
  wavelength offset = 1.0 nm
  azimuth offset = 0.05 deg
  slow-axis intensity loss = 0.002
  source drift over four readings = 0.001
bias: Psi (deg), Delta (deg), degree of polarisation
  leakage: 0.0000, 0.0000, -0.00020
  heating: 0.0371, -0.0302, 0.00173
  wavelength: 0.0584, -0.0475, 0.00273
  azimuth: -0.0434, -0.1138, 0.00079
  slow-axis loss: 0.0146, -0.0023, -0.00022
  source drift: -0.0057, 0.0241, -0.00053
kappa with leakage = 1.732397
light = 1 uW for 1 ms, 3.19e+09 photons
largest shot noise of a reading = 1.7e-05 of S0
same retarder at other wavelengths, no dispersion: retardance, kappa
  500 nm: 166.9 deg, 5.854
  633 nm: 131.8 deg, 1.732
  800 nm: 104.3 deg, 2.493
OK
```
